**Multipole expansion of a circularly polarised plane wave travelling in any direction**

An ion at the origin has eigenstates labelled by angular momentum l, m about a fixed axis z and by parity. Light from a distant source is a plane wave, labelled by a wave vector k and a helicity λ = ±1. The matrix element between two states of the ion can be sorted by selection rules only after the plane wave has been rewritten as a sum of fields that carry definite angular momentum and parity about the ion. When the beam runs along z, it carries angular momentum projection λ on that axis and nothing else. When it arrives obliquely, for example on an ion whose sublevels are defined by a magnetic field along z, every projection M appears, with amplitudes that fix which sublevels are excited. The question is what these fields are, and with what weights and phases they enter.

**Conventions**

Hartree atomic units are used. The Y_Lm and the Clebsch-Gordan (CG) coefficients have Condon-Shortley phases: L_± = L_x ± iL_y has positive matrix elements √(L(L+1) − m(m±1)), Y_L0 = √((2L+1)/4π) P_L(cos θ), the harmonic Y_LL = c_L sin^L θ e^{iLφ} has a real c_L of sign (−1)^L, the CG coefficients are real, and ⟨j₁ j₁ j₂ J−j₁|J J⟩ > 0. The spherical basis vectors are

e_0 = ẑ,  e_λ = −λ(x̂ + iλŷ)/√2 for λ = ±1,

with e_q*·e_{q'} = δ_{qq'}. From ẑ×x̂ = ŷ and ẑ×ŷ = −x̂ one gets ẑ×(x̂ + iλŷ) = ŷ − iλx̂ = −iλ(x̂ + iλŷ), so

ẑ×e_λ = −iλ e_λ.  (1)

With the time factor e^{−iωt}, the real part of e_{+1}e^{−iωt} is proportional to x̂ cos ωt + ŷ sin ωt, which turns in the right-handed sense about ẑ.

The spherical Bessel function j_L(x) is the solution of the radial Helmholtz equation that is regular at 0, with series j_L = [x^L/(2L+1)!!][1 − x²/(2(2L+3)) + …]. It obeys

j_L' + (L+1)j_L/x = j_{L−1},  j_L' − L j_L/x = −j_{L+1},  j_{L−1} + j_{L+1} = (2L+1)j_L/x,  (2)

the third being the difference of the first two.

The vector harmonics, and the magnetic, electric and longitudinal multipole fields for real k > 0, are

Y_{JLM}(r̂) = Σ_q ⟨L M−q 1 q|J M⟩ Y_{L,M−q}(r̂) e_q,  L = J−1, J, J+1,

A^M_{JM} = j_J(kr) Y_{JJM},  A^E_{JM} = (1/k) ∇×A^M_{JM},  A^L_{JM} = (1/k) ∇[j_J(kr) Y_JM].

The first two exist for J ≥ 1, the last for J ≥ 0. The superscript M means "magnetic" and the subscript M is the projection. The scalar product on the unit sphere is ⟨F,G⟩ = ∫ F*·G dΩ.

Rotations are active. R = R_z(φ)R_y(θ)R_z(γ) is a product of right-handed rotations about the fixed axes, it acts on a vector field by (RF)(r) = R F(R⁻¹r), and

D^J_{M'M}(φ,θ,γ) = ⟨JM'|e^{−iφJ_z} e^{−iθJ_y} e^{−iγJ_z}|JM⟩ = e^{−iM'φ} d^J_{M'M}(θ) e^{−iMγ}.

**Theorem**

Let k > 0 be real, λ = ±1, k̂ = Rẑ, ε_λ = Re_λ, and

w_J = −i^J √(2π(2J+1)).

(a) For all r,

ε_λ e^{ik k̂·r} = Σ_{J≥1} Σ_{M=−J}^{J} w_J D^J_{Mλ}(φ,θ,γ) [λ A^M_{JM}(r) + A^E_{JM}(r)],  (3)

and the series converges absolutely and uniformly on every ball.

(b) The electric field of order J is

A^E_{JM} = i[√((J+1)/(2J+1)) j_{J−1} Y_{J,J−1,M} − √(J/(2J+1)) j_{J+1} Y_{J,J+1,M}],  (4)

and ∇×A^E_{JM} = kA^M_{JM}.

(c) The coefficients are unique among expansions in A^M, A^E and A^L. In particular those of A^L, including J = 0, are zero.

The number i^J√(2π(2J+1)) is the weight common to the two kinds of multipole. With the phases fixed above it is accompanied by an overall factor −1 and by a relative factor λ between the magnetic and the electric term. The overall sign depends on the phase chosen for e_λ and for the A fields. The fact that the relative sign reverses with helicity does not depend on any convention.

**Lemma 1 (scalar wave)**

e^{ikz} = Σ_{L≥0} i^L √(4π(2L+1)) j_L(kr) Y_L0(r̂), and |j_L(x)| ≤ x^L/(2L+1)!! for x ≥ 0.

Proof. Put x = kr, u = cos θ and g_L(x) = ∫_{−1}^{1} e^{ixu} P_L(u) du. The wave satisfies (∇² + k²)e^{ikz} = 0 with ∇² = r⁻²∂_r r²∂_r − L²/r². Projecting on P_L and using the hermiticity of L² on the sphere shows that g_L obeys the radial equation of order L. It is finite at x = 0, so it is a multiple of j_L. Insert the Rodrigues formula P_L = (2^L L!)⁻¹ d^L(u²−1)^L/du^L and integrate by parts L times. The boundary terms vanish because (u²−1)^L has zeros of order L at ±1, each step gives −ix, and (−1)^L(u²−1)^L = (1−u²)^L, so

g_L(x) = [(ix)^L/(2^L L!)] ∫_{−1}^{1} e^{ixu}(1−u²)^L du.

Let B_L = ∫(1−u²)^L du. One integration by parts gives B_L = 2L∫u²(1−u²)^{L−1}du = 2L(B_{L−1} − B_L), so B_L = 2L B_{L−1}/(2L+1), and with B_0 = 2, B_L = 2·2^L L!/(2L+1)!!. As x → 0, g_L → 2 i^L x^L/(2L+1)!!, which identifies g_L = 2i^L j_L. Since |e^{ixu}| = 1, |g_L| ≤ 2x^L/(2L+1)!!, which is the bound. The Legendre coefficient of e^{ixu} is (2L+1)g_L/2 = i^L(2L+1)j_L. Because |P_L| ≤ 1, the bound makes the series uniformly convergent for bounded x, and its sum is a continuous function with the same Legendre coefficients as e^{ixu}, hence equal to it. Finally (2L+1)P_L = √(4π(2L+1)) Y_L0. ∎

**Lemma 2 (angular momentum of vector fields)**

Define S_i F = i x̂_i×F, that is (S_i)_{jk} = −iε_{ijk}, and J = L + S with L = −i r×∇ acting on Cartesian components.

(i) The Y_{JLM} are orthonormal and complete on the sphere, are eigenfields of J², L², J_z, and are connected by J_± with the standard positive matrix elements.

(ii) For scalar f, J_i(∇f) = ∇(L_i f) and J_i(Lf) = L(L_i f). The curl commutes with J_i.

(iii) R Y_{JLM} = Σ_{M'} Y_{JLM'} D^J_{M'M}.

(iv) Y_{JJM} = L Y_JM/√(J(J+1)), and r̂·Y_{JJM} = 0.

Proof. (i) By (1), S_z e_λ = i(−iλ)e_λ = λe_λ, and S_z e_0 = 0. Also S_± ẑ = i x̂×ẑ ± i·i ŷ×ẑ = −iŷ ∓ x̂ = √2 e_{±1}. The e_q are therefore standard spin-1 states, the products Y_Lm e_q are an orthonormal complete set of states |Lm⟩|1q⟩, and the Y_{JLM} follow from them by the orthogonal CG transformation.

(ii) Let V be ∇ or L. Both satisfy [L_i, V_j] = iε_{ijk}V_k. Then (J_i Vf)_j = L_iV_j f − iε_{ijk}V_k f = V_jL_i f. For the curl, with p = −i∇, (S·p)F = Σ_i i x̂_i×(−i∂_iF) = ∇×F. Then [L_i, S_jp_j] = iε_{ijk}S_jp_k and [S_i, S_jp_j] = iε_{ijk}S_kp_j, and these cancel because ε_{ijk} is antisymmetric in j and k.

(iii) A rotation by a small angle α about n takes v to v + αn×v = (1 − iα n·S)v, and takes f(r) to f(r − αn×r) = (1 − iα n·L)f. On vector fields the generator is therefore n·J. The map R → action on fields respects products, since R₁[R₂F](r) = R₁R₂F(R₂⁻¹R₁⁻¹r). So R acts as e^{−iφJ_z}e^{−iθJ_y}e^{−iγJ_z}. By (i), J acts on the 2J+1 fields of given J and L with the standard matrices, so the exponentials act with the matrix D^J.

(iv) The components of L commute with L², so LY_JM has orbital quantum number J. By (ii) it is an eigenfield of J² and J_z with quantum numbers J, M, and the fields for different M are connected by J_± as the Y_JM are by L_±. There is one field with labels (J, J, M), so LY_JM = κ_J Y_{JJM} with κ_J independent of M. The norm gives |κ_J|² = ⟨Y|L²|Y⟩ = J(J+1). For M = J the e_0 component of LY_JJ is L_zY_JJ = J Y_JJ, and that of Y_{JJJ} is ⟨J J 1 0|J J⟩Y_JJ with a positive coefficient, so κ_J > 0. Finally r·L = −i r·(r×∇) = 0. ∎

**Lemma 3 (three CG coefficients)**

For J ≥ 1 and λ = ±1,

⟨J 0 1 λ|J λ⟩ = −λ/√2,  ⟨J−1 0 1 λ|J λ⟩ = √((J+1)/(2(2J−1))),  ⟨J+1 0 1 λ|J λ⟩ = √(J/(2(2J+3))).

Proof. Magnitudes. Let X = L·S = [J² − L² − 2]/2, with eigenvalues L, −1 and −(L+1) for J = L+1, L, L−1. Write X = L_zS_z + (L_+S_− + L_−S_+)/2 and apply it to u = |L0⟩|1λ⟩. The first term gives zero. Of the other two, the one that would raise |q| above 1 vanishes, and the remaining one gives Xu = ½√(L(L+1))·√2 |Lλ⟩|10⟩. Hence ⟨X⟩ = 0 and ⟨X²⟩ = L(L+1)/2. The squared CG coefficient for an eigenvalue a is the expectation value of the projector (X−b)(X−c)/((a−b)(a−c)), with b, c the other two eigenvalues:

J = L+1: ⟨(X+1)(X+L+1)⟩/((L+1)(2L+1)) = [L(L+1)/2 + (L+1)]/((L+1)(2L+1)) = (L+2)/(2(2L+1)),

J = L−1: ⟨(X−L)(X+1)⟩/((2L+1)L) = [L(L+1)/2 − L]/((2L+1)L) = (L−1)/(2(2L+1)),

J = L: ⟨(X−L)(X+L+1)⟩/(−L(L+1)) = [L(L+1)/2 − L(L+1)]/(−L(L+1)) = 1/2.

Setting L = J−1 in the first line and L = J+1 in the second gives the stated magnitudes. For L = 0 only the first line applies, and it gives 1.

Signs. For L = J−1 the state |J J⟩ is the product |LL⟩|11⟩, and J_− has only positive matrix elements, so all coefficients are positive. For L = J use Lemma 2(iv). The e_λ component of LY_{Jλ} is (e_λ*·L)Y_{Jλ}, with e_{+1}*·L = −L_−/√2 and e_{−1}*·L = +L_+/√2, and L_∓Y_{J,±1} = √(J(J+1))Y_J0, which gives −λ/√2. For L = J+1 write |J J⟩ = a|L,L⟩|−1⟩ + b|L,L−1⟩|0⟩ + c|L,L−2⟩|+1⟩ with a > 0 by convention. The condition J_+|J J⟩ = 0 gives √2 a + √(2L) b = 0 and √2 b + √(4L−2) c = 0, so b < 0 and c > 0. The q = +1 component of J_−|J M⟩ comes only from L_− acting on the q = +1 component of |J M⟩, since S_− cannot produce q = +1, so this coefficient keeps the sign of c for all M. In the same way the q = −1 component of J_+|J M⟩ comes only from L_+, so that coefficient has the sign of a for all M. Both are positive. ∎

**Lemma 4 (gradient and radial components)**

With u_J = √((J+1)/(2J+1)) and v_J = √(J/(2J+1)),

r̂·Y_{J,J−1,M} = v_J Y_JM,  r̂·Y_{J,J+1,M} = −u_J Y_JM,  (5)

A^L_{JM} = v_J j_{J−1} Y_{J,J−1,M} + u_J j_{J+1} Y_{J,J+1,M}.  (6)

Proof. Let G = r∇Y_JM(r̂), which is tangent to the sphere and, by partial integration on the sphere, has ⟨G,G⟩ = ⟨Y|L²|Y⟩ = J(J+1). The functions r^J Y_JM and r^{−J−1}Y_JM are harmonic for r > 0, and so are their Cartesian derivatives, which are homogeneous of degree n = J−1 and n = −J−2. A harmonic function homogeneous of degree n has L² = n(n+1), which means L = J−1 and L = J+1. By Lemma 2(ii) both gradients have total quantum numbers J, M. Evaluating them at r = 1,

J r̂Y_JM + G = α Y_{J,J−1,M},  −(J+1) r̂Y_JM + G = β Y_{J,J+1,M},

with α, β independent of M by the ladder argument of Lemma 2(iv). The two terms on the left are orthogonal, so |α|² = J² + J(J+1) = J(2J+1) and |β|² = (J+1)² + J(J+1) = (J+1)(2J+1). The phases follow at M = J, where r^J Y_JJ = c_J(x+iy)^J. Its gradient is J c_J (x+iy)^{J−1}(x̂+iŷ) = −√2 J c_J (x+iy)^{J−1} e_{+1}, while Y_{J,J−1,J} = c_{J−1}(x+iy)^{J−1}e_{+1} on the unit sphere. Since −c_J and c_{J−1} have the same sign, α > 0. For β take the e_{−1} component of ∇[r^{−2J−1}c_J(x+iy)^J]. Only the derivative of the power of r contributes, and e_{−1}*·r = (x+iy)/√2, so on the unit sphere the component is −(2J+1)c_J(x+iy)^{J+1}/√2. In Y_{J,J+1,J} it is a c_{J+1}(x+iy)^{J+1} with a > 0, so β > 0.

The scalar product of the two relations with r̂ gives J/α = v_J and −(J+1)/β = −u_J, which is (5). Solving them for the two unknown fields gives (2J+1) r̂Y_JM = αY_{J,J−1,M} − βY_{J,J+1,M} and (2J+1)G = (J+1)αY_{J,J−1,M} + JβY_{J,J+1,M}. With α/(2J+1) = v_J and β/(2J+1) = u_J,

∇(fY_JM) = f' r̂Y_JM + (f/r)G = v_J[f' + (J+1)f/r] Y_{J,J−1,M} − u_J[f' − Jf/r] Y_{J,J+1,M}.

For f = j_J(kr), (2) turns the brackets into k j_{J−1} and −k j_{J+1}. ∎

A consequence is that the series of Lemma 1 may be differentiated term by term. By (6) the gradient of its L-th term is bounded by k(|j_{L−1}| + |j_{L+1}|) times a power of L, because |Y_Lm| ≤ √((2L+1)/4π) and no CG coefficient exceeds 1, and the factorial bound on j_L then gives uniform convergence on any ball.

**Lemma 5 (propagation along z)**

e_λ e^{ikz} = Σ_{J≥1} w_J [λA^M_{Jλ} + A^E_{Jλ}], and part (b) of the theorem holds.

Proof. Let W = e_λe^{ikz}. Inverting the orthogonal CG transformation, Y_L0 e_λ = Σ_J ⟨L 0 1 λ|J λ⟩ Y_{JLλ}. The projection is M = λ, so J ≥ 1. Insert this in Lemma 1 and collect the three values of L that feed each J, which absolute convergence allows. Then W = Σ_J (m_J + n_J). The L = J term has coefficient i^J√(4π(2J+1))·(−λ/√2), so

m_J = −λ i^J √(2π(2J+1)) j_J Y_{JJλ} = λ w_J A^M_{Jλ}.

The L = J−1 term has i^{J−1}√(4π(2J−1))·√((J+1)/(2(2J−1))) and the L = J+1 term has i^{J+1}√(4π(2J+3))·√(J/(2(2J+3))), so

n_J = i^{J−1}√(2π(J+1)) j_{J−1}Y_{J,J−1,λ} + i^{J+1}√(2πJ) j_{J+1}Y_{J,J+1,λ}.

By (1), ∇×W = ik ẑ×e_λ e^{ikz} = λkW. Taking the curl term by term, Σ_J [∇×(m_J+n_J) − λk(m_J+n_J)] = 0. The curl commutes with J², and so does multiplication by a function of r, so on each sphere the J-th bracket is an eigenfield of J² with eigenvalue J(J+1). Eigenfields for different J are orthogonal, so each bracket vanishes.

Let (ΠF)(r) = F(−r), with the components not reversed. Since Y_Lm(−r̂) = (−1)^L Y_Lm(r̂), Πm_J = (−1)^J m_J and Πn_J = (−1)^{J+1}n_J. A first derivative changes sign under r → −r, so Π∇× = −∇×Π, and ∇×m_J has the Π-eigenvalue of n_J while ∇×n_J has that of m_J. The vanishing bracket splits into

∇×m_J = λk n_J,  ∇×n_J = λk m_J.

The first equation reads λw_J k A^E_{Jλ} = λk n_J, so n_J = w_J A^E_{Jλ}, which proves the expansion. Dividing n_J by w_J, the phases are −i^{−1} = i and −i, and the magnitudes are u_J and v_J, which is (4) at M = λ. The second equation reads w_J∇×A^E_{Jλ} = λ²k w_J A^M_{Jλ}. Both identities extend to all M, because J_± commutes with the curl and with radial factors and moves every Y_{JLM} of the given J with the same coefficient. ∎

**Proof of the theorem**

(a) Apply R to Lemma 5. On the left, (RW)(r) = Re_λ exp(ik ẑ·R⁻¹r) = ε_λ exp(ik (Rẑ)·r), because rotations preserve scalar products. On the right, the radial factors are invariant, and A^M and, by (4), A^E are combinations of Y_{JLλ} with the same J, so Lemma 2(iii) gives RA_{Jλ} = Σ_M A_{JM}D^J_{Mλ} for both. R acts term by term since it only moves the argument within a ball and multiplies by a constant matrix. D^J is unitary, so |D^J_{Mλ}| ≤ 1, and the double series is dominated by a power of J times the bounds on j_{J−1}, j_J, j_{J+1}. Part (b) is contained in Lemma 5.

(c) Suppose a field is given by a series Σ(a^M A^M + a^E A^E + a^L A^L) that converges uniformly on balls. Project it on Y_{JLM} on a sphere whose radius avoids the zeros of the three Bessel functions, and divide by j_L(kr) to get numbers c_L. From the definition of A^M and from (4) and (6),

c_J = a^M,  c_{J−1} = i u_J a^E + v_J a^L,  c_{J+1} = −i v_J a^E + u_J a^L.

The determinant of the last pair is i(u_J² + v_J²) = i ≠ 0. For J = 0 there is only c_1 = a^L. The coefficients are thus fixed by the field, and (3) is one such expansion, with a^L = 0. ∎

The program printed after this text tests (3) against the plane wave for both helicities along z and in an oblique direction, tests (4), (6) and Lemma 2(iv) by finite differences, builds D^J from matrix exponentials, and recovers the weights by the projection of part (c). At kr = 2, along z and for λ = +1, the projection gives a^M = a^E = −4.34161i, +5.60499, +6.63192i, −7.51988 for J = 1 to 4, which are −i√(6π), +√(10π), +i√(14π), −√(18π).

**Remarks**

1. Polarisation vector. R_z(γ)e_λ = e^{−iγS_z}e_λ = e^{−iλγ}e_λ, which matches the factor e^{−iλγ} in D^J_{Mλ}, so γ is only a phase of the wave. R_z(φ)R_y(θ) carries x̂, ŷ, ẑ into the unit vectors θ̂, φ̂, k̂ at the direction (θ, φ), so ε_λ = −λ(θ̂ + iλφ̂)/√2 at γ = 0. Linear polarisation follows by superposition, for example θ̂ = (ε_{−1} − ε_{+1})/√2.

This part has proved the expansion (3) of a circularly polarised plane wave in magnetic and electric multipole fields, with its weights and phases, and has shown that the coefficients are unique. What remains is the rest of the remarks, including the limits of validity, then the matrix elements for one electron in a central field and a worked example for Li²⁺ in an oblique beam.

Numbers in the example were calculated in double precision.
